# Peak splittings of a lossy cavity and emitter versus the eigenvalue threshold: verification in Python

```python
# Resonant cavity mode + two-level emitter, weak excitation, hbar = 1, numbers in eV.
# g coupling, k = k1+k2 mirror loss, y emitter loss (energy decay rates), d detuning,
# x = d^2 at the peak, splitting = 2 sqrt(x) if x > 0. P = g^2+k y/4, s = (k+y)^2/4.
# Under test: spectra (x+c)/((x-P)^2+s x) peak at x = sqrt((P+c)^2-c s)-c with
# c = y^2/4 (transmission T), k^2/4 (side emission), k P/y (total emission);
# absorption A = 1-R-T and mirror emission: x = g^2-(k^2+y^2)/8;
# eigenvalues: x = g^2-(k-y)^2/16; plus thresholds, orderings, large-g limits.
import numpy as np, sympy as sp
from scipy.optimize import minimize_scalar, brentq
from scipy.integrate import quad
from scipy.constants import physical_constants
HARTREE = physical_constants['Hartree energy in eV'][0]

# ---------- symbolic checks from the 2x2 matrix d - H_eff
d = sp.symbols('d', real=True)
G_, K, Y, C_, X = sp.symbols('g k y c x', positive=True)
M = sp.Matrix([[d + sp.I*K/2, -G_], [-G_, d + sp.I*Y/2]])
D, adj = M.det(), M.adjugate()
ab2 = lambda z: sp.expand(z*sp.conjugate(z))
P_, s_ = G_**2 + K*Y/4, (K + Y)**2/4
Q = ab2(D)
assert sp.expand(Q - (d**2 - P_)**2 - s_*d**2) == 0
f_ = X**2 - P_**2 + 2*C_*(X - G_**2 + (K**2 + Y**2)/8)
assert sp.expand(2*d*Q - (d**2 + C_)*sp.diff(Q, d) + 2*d*f_.subs(X, d**2)) == 0
tot = sp.expand(K*ab2(adj[0, 1]) + Y*ab2(adj[1, 1]))
assert sp.expand(tot + 2*sp.im(sp.expand(adj[1, 1]*sp.conjugate(D)))) == 0
assert sp.expand(tot - Y*d**2 - K*P_) == 0
xE_ = G_**2 - (K - Y)**2/16
assert sp.expand(f_.subs({X: xE_, C_: Y**2/4}) + s_/2*(G_**2 - (K - 3*Y)**2/32)) == 0
assert sp.expand(f_.subs({X: xE_, C_: K**2/4}) + s_/2*(G_**2 - (3*K - Y)**2/32)) == 0

# ---------- derived formulas
def x_formula(g, k, y):
    P, s = g*g + k*y/4, (k + y)**2/4
    c = k*P/y
    return {'T': np.sqrt(g**4 + g*g*y*(k + y)/2) - y*y/4,
            'eig': g*g - (k - y)**2/16,
            'side': np.sqrt(g**4 + g*g*k*(k + y)/2) - k*k/4,
            'total': np.sqrt((P + c)**2 - c*s) - c,
            'A': g*g - (k*k + y*y)/8}
def thresholds(k, y):
    return {'T': np.sqrt(y/4*(np.hypot(k + y, y) - k - y)), 'eig': abs(k - y)/4,
            'side': np.sqrt(k/4*(np.hypot(k + y, k) - k - y)),
            'total': np.sqrt(k**3/(4*(2*k + y))), 'A': np.sqrt((k*k + y*y)/8)}
split = lambda x: 2*np.sqrt(max(x, 0.0))

# ---------- independent road 1: full Lindblad equation, up to two photons
a = np.kron(np.diag(np.sqrt([1., 2.]), 1), np.eye(2))
sm = np.kron(np.eye(3), np.array([[0., 1.], [0., 0.]]))
n = 6; I = np.eye(n); I2 = np.eye(n*n)
vec = lambda m: m.flatten(order='F')
mat = lambda v: v.reshape(n, n, order='F')
comm = lambda H: -1j*(np.kron(I, H) - np.kron(H.T, I))
def diss(c):
    cc = c.T @ c
    return np.kron(c, c) - 0.5*np.kron(I, cc) - 0.5*np.kron(cc, I)
def proj(i):
    m = np.zeros((n, n), complex); m[i, i] = 1; return m
def steady(L):
    A_ = L.copy(); A_[0] = vec(I); b = np.zeros(n*n, complex); b[0] = 1
    return np.linalg.solve(A_, b)
L_det = comm(-(a.T @ a + sm.T @ sm))
class Master:
    def __init__(self, g, k1, k2, y, drive=1e-4):
        self.k1, self.k2, self.k, self.y = k1, k2, k1 + k2, y
        self.L0 = comm(g*(a.T @ sm + sm.T @ a)) + self.k*diss(a) + y*diss(sm)
        self.Ldr = self.L0 + comm(1j*drive*(a.T - a))
        self.alpha = drive/np.sqrt(k1)
        self.Lp = self.L0 - np.outer(vec(proj(0)), vec(I))   # steady state deflated
        self.rbar = {i: mat(-np.linalg.solve(self.Lp, vec(proj(i) - proj(0)))) for i in (1, 2)}
    def TA(self, dl):
        am = np.trace(a @ mat(steady(self.Ldr + dl*L_det)))/self.alpha
        T, R = self.k2*abs(am)**2, abs(1 - np.sqrt(self.k1)*am)**2
        return T, 1 - R - T
    def emit(self, dl, O, rate, init=1):   # init 1: emitter excited, 2: cavity excited
        v = -np.linalg.solve(self.Lp + 1j*dl*I2, vec(self.rbar[init] @ O.T))
        return rate/np.pi*np.trace(O @ mat(v)).real
    def pumped(self, dl, O, rate, p=1e-6):
        L = self.L0 + p*diss(sm.T); r = steady(L)
        v = -np.linalg.solve(L - np.outer(r, vec(I)) + 1j*dl*I2, vec(mat(r) @ O.T))
        return rate/np.pi*np.trace(O @ mat(v)).real/p
    def spectra(self):
        mi = lambda z: self.emit(z, a, self.k)
        si = lambda z: self.emit(z, sm, self.y)
        return {'T': lambda z: self.TA(z)[0], 'A': lambda z: self.TA(z)[1], 'side': si,
                'mirror': mi, 'total': lambda z: mi(z) + si(z)}

# ---------- independent road 2: numerically inverted resolvent
Heff = lambda g, k, y: np.array([[-0.5j*k, g], [g, -0.5j*y]])
def resolvent_spectra(g, k, y):
    Gf = lambda z: np.linalg.inv(z*np.eye(2) - Heff(g, k, y))
    return {'T': lambda z: abs(Gf(z)[0, 0])**2, 'A': lambda z: abs(Gf(z)[0, 1])**2,
            'side': lambda z: abs(Gf(z)[1, 1])**2, 'total': lambda z: -Gf(z)[1, 1].imag}
x_eig = lambda g, k, y: np.max(np.linalg.eigvals(Heff(g, k, y)).real)**2
def peak_x(f, dmax, npts=60):
    grid = np.linspace(0, dmax, npts); i = int(np.argmax([f(z) for z in grid]))
    lo, hi = grid[max(i - 1, 0)]**2, grid[min(i + 1, npts - 1)]**2
    return minimize_scalar(lambda x: -f(np.sqrt(x)), bounds=(lo, hi), method='bounded',
                           options={'xatol': 1e-12}).x

k, y = 0.20, 0.05
print(f"kappa = {k:.2f} eV (kappa1 = kappa2 = {k/2:.2f} eV), gamma = {y:.2f} eV")
print(f"s = {(k + y)**2/4:.6f} eV^2, mean damping (kappa+gamma)/4 = {(k + y)/4:.4f} eV")
for g in (0.08, 0.05, 0.03):
    m = Master(g, k/2, k/2, y); sp_ = m.spectra(); xf = x_formula(g, k, y)
    P = g*g + k*y/4; coop = 4*g*g/(k*y)
    print(f"--- g = {g:.2f} eV, 2g = {2*g:.2f} eV, P = {P:.6f} eV^2, C = {coop:.3f}")
    evL = np.linalg.eigvals(m.L0)
    for sg in (1, -1):
        lam = -0.25j*(k + y) + sg*np.sqrt(complex(xf['eig']))
        assert np.min(abs(evL + 1j*lam)) < 1e-9
    for key in ('T', 'eig', 'side', 'total', 'A', 'mirror'):
        xx = xf['A' if key == 'mirror' else key]
        xn = x_eig(g, k, y) if key == 'eig' else peak_x(sp_[key], g + k + y)
        if xx > 0: assert abs(split(xn) - split(xx)) < 2e-5   # drive saturation, search noise
        else: assert xn < 1e-8
        line = f"{key:6s} x = {xx:+.6f} eV^2, splitting = {split(xx):.5f} eV (numeric {split(xn):.5f} eV)"
        if g == 0.08: line += f" = {split(xx)/HARTREE:.6f} hartree"
        print(line)
    T0 = m.TA(0.0)[0]; assert abs(T0 - 1/(1 + coop)**2) < 1e-4
    print(f"T(0) = {T0:.4f}, T(peak) = {m.TA(split(xf['T'])/2)[0]:.4f}")
    if g == 0.08:
        print(f"c_T = {y*y/4:.6f}, c_side = {k*k/4:.6f}, c_total = {k*P/y:.6f} eV^2")
        print(f"A(0) = {m.TA(0.0)[1]:.4f}, A(peak) = {m.TA(split(xf['A'])/2)[1]:.4f}")
        area = lambda f: 2*(quad(f, 0, 1, limit=200)[0] + quad(f, 1, np.inf)[0])
        fm, fs = area(sp_['mirror']), area(sp_['side'])
        assert abs(fm + fs - 1) < 1e-6
        print(f"emitted fraction: mirrors {fm:.4f}, side {fs:.4f}")
        v = sorted(split(q) for q in xf.values()); assert min(np.diff(v)) > 0.01

# absolute lineshapes with unequal mirrors, both signs of detuning
g, k1, k2 = 0.08, 0.14, 0.06
m = Master(g, k1, k2, y); r = resolvent_spectra(g, k, y)
for z in (-0.15, -0.04, 0.0, 0.04, 0.15):
    T, A = m.TA(z)
    pairs = [(T, k1*k2*r['T'](z)), (A, k1*y*r['A'](z)),
             (m.emit(z, a, k), k*r['A'](z)/(2*np.pi)), (m.emit(z, sm, y), y*r['side'](z)/(2*np.pi)),
             (m.emit(z, a, k) + m.emit(z, sm, y), r['total'](z)/np.pi),
             (A/m.emit(z, a, k), 2*np.pi*k1*y/k), (T/m.emit(z, a, k, 2), 2*np.pi*k1*k2/k),
             (m.pumped(z, a, k), m.emit(z, a, k)), (m.pumped(z, sm, y), m.emit(z, sm, y))]
    for u, w in pairs: assert abs(u/w - 1) < 5e-4

# thresholds: sign change of the curvature at line centre of Lindblad spectra
th = thresholds(k, y); h = 1e-3
def curvature(g, key):
    f = Master(g, k/2, k/2, y).spectra()[key]; f0 = f(0.0)
    return (16*(f(h) - f0) - (f(2*h) - f0))/f0
print("--- thresholds in g")
for key in ('T', 'eig', 'side', 'total', 'A'):
    if key == 'eig': gn = brentq(lambda q: np.sign(x_eig(q, k, y) - 1e-12), 0.003, 0.15, xtol=1e-9)
    else: gn = brentq(curvature, 0.003, 0.15, args=(key,), xtol=1e-9)
    assert abs(gn - th[key]) < 2e-5
    print(f"{key:6s} g = {th[key]:.5f} eV (numeric {gn:.5f} eV) = {th[key]/HARTREE:.6f} hartree")
gx = brentq(lambda q: peak_x(resolvent_spectra(q, k, y)['side'], q + k + y) - x_eig(q, k, y),
            0.07, 0.2, xtol=1e-8)
assert abs(gx - (3*k - y)/np.sqrt(32)) < 1e-5
print(f"side = eig at g = {(3*k - y)/np.sqrt(32):.5f} eV (numeric {gx:.5f} eV)")
print(f"|kappa-3 gamma|/sqrt(32) = {abs(k - 3*y)/np.sqrt(32):.5f} eV")

# equal linewidths: transmission and side emission coincide
se = Master(0.08, 0.05, 0.05, 0.10).spectra()
oT, oS = split(peak_x(se['T'], 0.3)), split(peak_x(se['side'], 0.3))
assert abs(oT - oS) < 2e-5
te, xe = thresholds(0.10, 0.10), x_formula(0.08, 0.10, 0.10)
print("--- kappa = gamma = 0.10 eV, g = 0.08 eV")
print(f"splittings: T {oT:.5f}, side {oS:.5f}, eig {split(xe['eig']):.5f}, A {split(xe['A']):.5f} eV")
print(f"thresholds: eig {te['eig']:.5f}, T {te['T']:.5f}, A {te['A']:.5f} eV")

# large coupling: g (splitting - 2g) tends to Delta
gl = 3.0; r = resolvent_spectra(gl, k, y)
Delta = {'T': k*y/4, 'side': k*y/4, 'eig': -(k - y)**2/16, 'total': k*(y - k)/8, 'A': -(k*k + y*y)/8}
print(f"--- large coupling g = {gl:.1f} eV")
for key, dv in Delta.items():
    xn = x_eig(gl, k, y) if key == 'eig' else peak_x(r[key], gl + k + y, 400)
    num = gl*(split(xn) - 2*gl)
    assert abs(num - dv) < 3e-5          # next order falls as 1/g^2
    print(f"{key:6s} Delta = {dv:+.6f} eV^2 (numeric {num:+.6f} eV^2)")

# random parameters: formulas, thresholds and orderings on numerical peaks
rng = np.random.default_rng(1); seen = set(); e = 1e-5
for _ in range(150):
    kk, yy = rng.uniform(0.2, 2, 2); gg = rng.uniform(0.05, 1.5)
    r = resolvent_spectra(gg, kk, yy); xf = x_formula(gg, kk, yy); t = thresholds(kk, yy)
    xn = {q: peak_x(r[q], gg + kk + yy) for q in r}; xn['eig'] = x_eig(gg, kk, yy)
    for q in xn:
        assert abs(xn[q] - max(xf[q], 0)) < 1e-6
        if abs(xf[q]) > e: assert (xn[q] > e/2) == (gg > t[q])
    assert xn['A'] <= min(xn['T'], xn['total'], xn['eig']) + 1e-6
    assert xn['total'] <= xn['side'] + 1e-6
    if abs(xn['T'] - xn['side']) > e: assert (xn['T'] > xn['side']) == (yy < kk)
    if xn['eig'] > e:
        for q, b in (('T', (kk - 3*yy)**2/32), ('side', (3*kk - yy)**2/32)):
            if abs(xn[q] - xn['eig']) > e:
                assert (xn[q] > xn['eig']) == (gg*gg > b); seen.add((q, bool(gg*gg > b)))
assert len(seen) == 4
print("finished without a failed check")
```

Running it gives:

```
kappa = 0.20 eV (kappa1 = kappa2 = 0.10 eV), gamma = 0.05 eV
s = 0.015625 eV^2, mean damping (kappa+gamma)/4 = 0.0625 eV
--- g = 0.08 eV, 2g = 0.16 eV, P = 0.008900 eV^2, C = 2.560
T      x = +0.008373 eV^2, splitting = 0.18301 eV (numeric 0.18301 eV) = 0.006725 hartree
eig    x = +0.004994 eV^2, splitting = 0.14133 eV (numeric 0.14133 eV) = 0.005194 hartree
side   x = +0.004176 eV^2, splitting = 0.12924 eV (numeric 0.12924 eV) = 0.004750 hartree
total  x = +0.002136 eV^2, splitting = 0.09243 eV (numeric 0.09243 eV) = 0.003397 hartree
A      x = +0.001087 eV^2, splitting = 0.06595 eV (numeric 0.06595 eV) = 0.002424 hartree
mirror x = +0.001087 eV^2, splitting = 0.06595 eV (numeric 0.06595 eV) = 0.002424 hartree
T(0) = 0.0789, T(peak) = 0.6863
c_T = 0.000625, c_side = 0.010000, c_total = 0.035600 eV^2
A(0) = 0.4040, A(peak) = 0.4101
emitted fraction: mirrors 0.5753, side 0.4247
--- g = 0.05 eV, 2g = 0.10 eV, P = 0.005000 eV^2, C = 1.000
T      x = +0.004052 eV^2, splitting = 0.12731 eV (numeric 0.12731 eV)
eig    x = +0.001094 eV^2, splitting = 0.06614 eV (numeric 0.06614 eV)
side   x = -0.001708 eV^2, splitting = 0.00000 eV (numeric 0.00000 eV)
total  x = -0.002322 eV^2, splitting = 0.00000 eV (numeric 0.00000 eV)
A      x = -0.002813 eV^2, splitting = 0.00000 eV (numeric 0.00000 eV)
mirror x = -0.002813 eV^2, splitting = 0.00000 eV (numeric 0.00000 eV)
T(0) = 0.2500, T(peak) = 0.7284
--- g = 0.03 eV, 2g = 0.06 eV, P = 0.003400 eV^2, C = 0.360
T      x = +0.001912 eV^2, splitting = 0.08745 eV (numeric 0.08745 eV)
eig    x = -0.000506 eV^2, splitting = 0.00000 eV (numeric 0.00000 eV)
side   x = -0.005172 eV^2, splitting = 0.00000 eV (numeric 0.00000 eV)
total  x = -0.004854 eV^2, splitting = 0.00000 eV (numeric 0.00000 eV)
A      x = -0.004413 eV^2, splitting = 0.00000 eV (numeric 0.00000 eV)
mirror x = -0.004413 eV^2, splitting = 0.00000 eV (numeric 0.00000 eV)
T(0) = 0.5407, T(peak) = 0.7906
--- thresholds in g
T      g = 0.00787 eV (numeric 0.00787 eV) = 0.000289 hartree
eig    g = 0.03750 eV (numeric 0.03750 eV) = 0.001378 hartree
side   g = 0.05923 eV (numeric 0.05923 eV) = 0.002177 hartree
total  g = 0.06667 eV (numeric 0.06667 eV) = 0.002450 hartree
A      g = 0.07289 eV (numeric 0.07289 eV) = 0.002679 hartree
side = eig at g = 0.09723 eV (numeric 0.09723 eV)
|kappa-3 gamma|/sqrt(32) = 0.00884 eV
--- kappa = gamma = 0.10 eV, g = 0.08 eV
splittings: T 0.17601, side 0.17601, eig 0.16000, A 0.12490 eV
thresholds: eig 0.00000, T 0.02429, A 0.05000 eV
--- large coupling g = 3.0 eV
T      Delta = +0.002500 eV^2 (numeric +0.002499 eV^2)
side   Delta = +0.002500 eV^2 (numeric +0.002491 eV^2)
eig    Delta = -0.001406 eV^2 (numeric -0.001406 eV^2)
total  Delta = -0.003750 eV^2 (numeric -0.003751 eV^2)
A      Delta = -0.005313 eV^2 (numeric -0.005313 eV^2)
finished without a failed check
```
